# How deep and how wide is a grain-boundary groove under a melt?

**Question.** A nickel contact pad lies under liquid silver. A grain boundary in the nickel meets the initially flat solid–liquid interface at a right angle, and a groove forms there while dissolved nickel moves through the melt. How do I derive the shape of the groove, its depth and the distance between the ridges on either side? What changes if the atoms travel along the interface instead, or if attachment at the interface sets the rate?

---

**Answer.** All three cases lead to one equation for the cosine transform of the profile. The groove keeps its shape while every length grows as $t^{1/n}$, with $n=3$ for transport through the melt, $n=4$ for diffusion along the interface and $n=2$ for attachment control.

## 1. Premises and conventions

The solid fills $z<h(x,t)$ and the liquid lies above it. The boundary is the plane $x=0$, $z<h(0,t)$. Nothing depends on the third coordinate, $h$ is even in $x$, and $h(x,0)=0$. Primes denote $\partial/\partial x$. I assume:

1. The solid–liquid tension $\gamma$ is isotropic, and the boundary tension $\gamma_{gb}$ is less than $2\gamma$.
2. Slopes are small, so the curvature, counted positive for a convex solid, is $\kappa=-h''$ for $x\neq0$.
3. The solid is pure, with atomic volume $\Omega$. The melt is a dilute ideal solution with solute density $c$, and $\Omega c\ll1$.
4. The melt is deep and at rest, and its concentration field is quasi-steady. Neither the solid nor the boundary carries a flux.
5. The tensions at the root are in equilibrium at all $t>0$.

**Root condition.** Let each interface rise from the root at angle $\beta$ to the horizontal. The boundary pulls the root down with $\gamma_{gb}$, and each interface pulls it up with $\gamma\sin\beta$. Hence

$$\sin\beta=\frac{\gamma_{gb}}{2\gamma},\qquad h'(0^+,t)=\tan\beta\equiv m .$$

## 2. Transport through the melt

Adding one atom to a solid of curvature $\kappa$ costs an extra free energy $\gamma\Omega\kappa$ compared with a flat one. Equality of the chemical potentials in solid and melt gives $k_BT\ln(c/c_0)=\gamma\Omega\kappa$, where $c_0$ is the solubility at a flat interface. For $|\gamma\Omega\kappa|\ll k_BT$ this becomes

$$c-c_0=-c_0\,\ell\,h'',\qquad \ell=\frac{\gamma\Omega}{k_BT}.$$

Define $\hat h(k,t)=\int_0^\infty h\cos kx\,dx$ for $k>0$. Two integrations by parts, with $h$ and $h'$ vanishing at infinity, give

$$\int_0^\infty h''\cos kx\,dx=-m-k^2\hat h .$$

The term $-m$ carries the root condition into the problem. The transform of $c-c_0$ at the interface is therefore $c_0\ell\,(m+k^2\hat h)$.

In the melt $\nabla^2c=0$. For small slopes the interface condition may be imposed at $z=0$. The component $\cos kx$ that decays upward is $e^{-kz}\cos kx$, so $\partial c/\partial z$ at $z=0$ has the transform $-k\,c_0\ell\,(m+k^2\hat h)$.

The flux of atoms into the solid is $D\,\partial c/\partial z$, and each atom adds a volume $\Omega$. Thus $\partial h/\partial t=\Omega D\,\partial c/\partial z$, or

$$\frac{\partial\hat h}{\partial t}=-C\,k\,(m+k^2\hat h),\qquad C=\frac{Dc_0\gamma\Omega^2}{k_BT}.$$

## 3. The two other mechanisms

**Attachment control.** Let the melt stay at $c_0$, and let the interface move at a rate proportional to its excess chemical potential: $\partial h/\partial t=-\Lambda\gamma\Omega\kappa=A h''$, with $A=\Lambda\gamma\Omega$. The transform gives

$$\partial\hat h/\partial t=-A(m+k^2\hat h).$$

**Diffusion along the interface.** Let $\nu$ mobile atoms per area have diffusivity $D_s$. Their flux is $J=-(D_s\nu/k_BT)\,\partial(\gamma\Omega\kappa)/\partial x=(D_s\nu\gamma\Omega/k_BT)\,h'''$. Conservation, $\partial h/\partial t=-\Omega J'$, gives $\partial h/\partial t=-B h''''$ with $B=D_s\nu\gamma\Omega^2/k_BT$. No flux leaves through the boundary, so symmetry requires $h'''(0^+)=0$. Two further integrations by parts then give

$$\partial\hat h/\partial t=-Bk^2(m+k^2\hat h).$$

All three cases have the form

$$\frac{\partial\hat h}{\partial t}=-K\,k^{\,n-2}\,(m+k^2\hat h),\qquad (n,K)=(2,A),\ (3,C),\ (4,B).$$

## 4. The self-similar profile

For each $k$ this is a linear first-order equation in time. With $\hat h(k,0)=0$ its solution is

$$\hat h(k,t)=-\frac{m}{k^2}\left(1-e^{-Kk^nt}\right).$$

Invert with $h=(2/\pi)\int_0^\infty\hat h\cos kx\,dk$, and set $L=(Kt)^{1/n}$, $s=kL$ and $u=x/L$. For $x\ge0$,

$$h(x,t)=-\frac{2mL}{\pi}\int_0^\infty\frac{1-e^{-s^n}}{s^2}\cos(su)\,ds .$$

Time enters through $L$ alone, so the profile is self-similar.

For $u>0$, differentiate under the integral, which is allowed because the resulting integral converges uniformly on every range $u\ge\delta>0$. With $\int_0^\infty \sin(su)\,ds/s=\pi/2$,

$$h'=m\left[1-\frac2\pi\int_0^\infty e^{-s^n}\frac{\sin su}{s}\,ds\right].$$

As $u\to0^+$ the integral vanishes and $h'\to m$, as required. One more derivative gives

$$h''=-\frac{2m}{\pi L}\,I_n(u),\qquad I_n(u)=\int_0^\infty e^{-s^n}\cos(su)\,ds .$$

For $n=4$ the next derivative is proportional to $\int_0^\infty s\,e^{-s^4}\sin(su)\,ds$, which vanishes at $u=0$, so the no-flux condition also holds.

## 5. Depth of the root

Set $u=0$ and integrate by parts. The boundary term $-(1-e^{-s^n})/s$ vanishes at both ends for $n\geq2$, and

$$\int_0^\infty\frac{1-e^{-s^n}}{s^2}\,ds=n\int_0^\infty s^{n-2}e^{-s^n}\,ds=\Gamma\!\left(1-\frac1n\right),$$

where the last step substitutes $q=s^n$. The root therefore lies below the original plane by

$$\boxed{\,d_0=-h(0,t)=\frac{2m}{\pi}\,\Gamma\!\left(1-\frac1n\right)(Kt)^{1/n}\,}$$

## 6. Position of the ridges

A ridge is a maximum of $h$. For $n=2$ the slope is $h'=m\,\mathrm{erfc}(u/2)>0$, so there is no ridge. For $n=3$ and $n=4$, let $u_n$ be the root between 2 and 3 of

$$\int_0^\infty e^{-s^n}\frac{\sin(su_n)}{s}\,ds=\frac\pi2 .$$

It must still be shown that this is the first zero of the slope and a maximum of $h$. Use $\cos y\ge1-y^2/2+y^4/24-y^6/720$ and the moments $M_j=\int_0^\infty s^je^{-s^n}ds=\Gamma((j+1)/n)/n$. With $w=u^2$,

$$I_n(u)\ge p_n(w)=M_0-\frac{M_2}{2}w+\frac{M_4}{24}w^2-\frac{M_6}{720}w^3 .$$

The derivative of $p_n$ is a quadratic in $w$ with discriminant $M_4^2/144-M_2M_6/120$. This is negative because $M_4^2\le M_2M_6$ by the Cauchy–Schwarz inequality. So $p_n$ falls steadily with $w$. At $w=u_n^2$ it still equals 0.201 for $n=3$ and 0.313 for $n=4$, both positive. Hence $h''<0$ on $0<u\le u_n$: the slope falls steadily from $m$ to its first zero at $u_n$, and that point is a maximum.

The ridges lie at $x=\pm u_nL$, so their spacing is $W=2u_n(Kt)^{1/n}$. Integrating the slope from root to ridge gives their height difference:

$$d_r=mL\left[u_n-\frac2\pi\int_0^\infty e^{-s^n}\,\frac{1-\cos(su_n)}{s^2}\,ds\right].$$

The coefficients are:

| Mechanism | $n$ | $d_0/(mL)$ | $W/L$ | $d_r/(mL)$ |
|---|---|---|---|---|
| Attachment control | 2 | 1.13 | no ridge | no ridge |
| Through the melt | 3 | 0.862 | 5.03 | 1.01 |
| Along the interface | 4 | 0.780 | 4.60 | 0.974 |

For a given mechanism and $m$, the ratio $d_0/W$ does not depend on time. Under transport through the melt, an eightfold time doubles both lengths.

## 7. Illustration: a nickel boundary under liquid silver

Take a model nickel pad under liquid silver at 1300 K for 3600 s, with transport through the melt. All material parameters here are assumed round values, so the results belong to the model:

- $\gamma=$ 0.6 J/m² and $\gamma_{gb}=$ 0.3 J/m²
- $\Omega=$ 0.011 nm³
- $D=$ 3 × 10⁻⁹ m²/s for nickel in the melt
- $c_0=$ 2 × 10²⁶ m⁻³ for dissolved nickel

**Slope.** $\sin\beta=$ 0.250, so $\beta=$ 14.5° and $m=$ 0.258.

**Length scale.** $C=Dc_0\gamma\Omega^2/k_BT=$ 2.43 × 10⁻²¹ m³/s, hence $L=(Ct)^{1/3}=$ 2.06 µm.

**Groove.**

- Root depth below the original plane: $d_0=$ 0.458 µm
- Ridge spacing: $W=$ 10.4 µm
- Height from root to ridge: $d_r=$ 0.538 µm
- Ridge height above the original plane: $d_r-d_0=$ 0.0800 µm

**Check of the premises at the final time.** Four ratios have to be small compared with one:

- The squared slope at the root is $m^2=$ 0.067.
- The dilution parameter is $\Omega c_0=$ 0.0022.
- The diffusion time across $L$, divided by the elapsed time, is $L^2/(Dt)=$ 3.9 × 10⁻⁷.
- The relative rise in solubility at the root is $\ell\kappa=(2m\ell/\pi L)\,\Gamma(4/3)=$ 2.6 × 10⁻⁵.

The largest of them is $m^2$. In this model, then, the boundary leaves a groove 0.458 µm deep between ridges 10.4 µm apart.